**Crystal-field energy lost by Cr3+ on moving from an octahedral to a tetrahedral site**

The program tests $L=E_{tet}-E_{oct}$ for a d$^3$ ion, where $E_{oct}=-\frac65\Delta_o$ and $E_{tet}$ is the lower root of the $^4T_1$ matrix. Here $\Delta_o$ and $\Delta_t$ are the octahedral and tetrahedral splittings, $B$ and $C$ are Racah parameters, and energies are measured from the free-ion $^4F$ term with the field barycentre removed. It asserts that both site energies agree with a diagonalization of all 120 d$^3$ states, and that $L/\Delta_o$ tends to 38/45 without repulsion and to 14/15 in a weak field. Angular quadrature of the full point-charge potential confirms the ratio $\Delta_t/\Delta_o=4/9$ at equal bonds, the inverted level order and the $R^{-5}$ law. A diagonalization of all 252 d$^5$ states confirms zero loss for the high-spin comparison ion. For $\Delta_o=2.2$ eV the output gives $L=1.97$ eV with equal bonds, 1.71 eV with a tetrahedral bond of 1.88 angstrom, and 0.89 eV in a rigid, ideally close-packed oxygen frame, where the ground state becomes a doublet whose energy replaces $E_{tet}$ in $L$. The printed factors $e^{-L/k_BT}$ at 1073 K compare upper bounds on hopping rates; they are not predicted rate ratios.

## Verification by program

```python
# Result under test: crystal-field energy lost when a d3 ion (Cr3+) moves from
# an octahedral to a tetrahedral site,
#   L = E_tet - E_oct,  E_oct = -(6/5) Do,
#   E_tet = [15B - 3Dt/5 - sqrt((15B + 3Dt/5)^2 + 16 Dt^2/25)] / 2,
#   Dt = (4/9) Do (R_oct/R_tet)^5.
# Do, Dt: octahedral and tetrahedral splittings; B, C: Racah parameters;
# energies in eV from the free-ion 4F term, field barycentre removed.
# The reference side is a diagonalization of all states of the d^n shell.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from sympy.physics.wigner import wigner_3j

Do, B, C, zeta = 2.2, 0.08, 0.36, 0.03      # eV, rough values for Cr3+ in oxides
R_oct, R_tet_short = 2.00, 1.88             # angstrom
T = 1073.0                                  # K
Do_d5 = 1.7                                 # eV, comparison d5 ion
kT = const.k * T / const.e

# ---------- Fock space of the d shell: index = 5*spin + (m+2), spin 0 = up
lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
parity = sp.csr_matrix(np.diag([1.0, -1.0]))
unit = sp.identity(2, format="csr")


def annihilator(i):
    op = sp.identity(1, format="csr")
    for j in range(10):
        factor = parity if j < i else (lower if j == i else unit)
        op = sp.kron(op, factor, format="csr")
    return op


ann = [annihilator(i) for i in range(10)]
cre = [a.T.tocsr() for a in ann]
hop = [[cre[p] @ ann[q] for q in range(10)] for p in range(10)]
number = np.rint(sum(hop[p][p].diagonal() for p in range(10))).astype(int)


def sector(op, n):
    idx = np.flatnonzero(number == n)
    return op.tocsr()[idx][:, idx].toarray()


def one_body(h, n):
    total = sp.csr_matrix((1024, 1024), dtype=complex)
    for p, q in itertools.product(range(10), repeat=2):
        if abs(h[p, q]) > 1e-14:
            total = total + h[p, q] * hop[p][q]
    return sector(total, n)


# ---------- electron repulsion from Slater integrals (Racah A set to zero)
slater = {0: 7 * C / 5, 2: 49 * B + 7 * C, 4: 63 * C / 5}
gaunt = {}
for k in slater:
    head = 5 * float(wigner_3j(2, k, 2, 0, 0, 0))
    for m, mp in itertools.product(range(-2, 3), repeat=2):
        value = 0.0
        if abs(m - mp) <= k:
            value = (-1) ** m * head * float(wigner_3j(2, k, 2, -m, m - mp, mp))
        gaunt[k, m, mp] = value
repulsion = sp.csr_matrix((1024, 1024))
for m1, m2, m3 in itertools.product(range(-2, 3), repeat=3):
    m4 = m1 + m2 - m3
    if abs(m4) > 2:
        continue
    v = sum(slater[k] * gaunt[k, m1, m3] * gaunt[k, m4, m2] for k in slater)
    for s, t in itertools.product((0, 5), repeat=2):
        repulsion = repulsion + 0.5 * v * (
            cre[m1 + 2 + s] @ cre[m2 + 2 + t] @ ann[m4 + 2 + t] @ ann[m3 + 2 + s])
coulomb = {n: sector(repulsion, n) for n in (3, 5)}

# ---------- total spin and spin-orbit operators
up_from_down = np.array([[0.0, 1.0], [0.0, 0.0]])
s_plus = one_body(np.kron(up_from_down, np.eye(5)), 3)
s_z = one_body(np.kron(np.diag([0.5, -0.5]), np.eye(5)), 3)
spin_squared = s_plus.conj().T @ s_plus + s_z @ s_z + s_z
l_z = np.diag(np.arange(-2.0, 3.0))
l_plus = np.zeros((5, 5))
for m in range(-2, 2):
    l_plus[m + 3, m + 2] = np.sqrt(6 - m * (m + 1))
spin_orbit = zeta * (np.kron(np.diag([0.5, -0.5]), l_z)
                     + 0.5 * np.kron(up_from_down, l_plus.T)
                     + 0.5 * np.kron(up_from_down.T, l_plus))


# ---------- ligand fields
def d_amplitudes(x, y, z):
    """Spherical harmonics l=2, m=-2..2, times sqrt(4 pi/5), on the unit sphere."""
    plus, minus = x + 1j * y, x - 1j * y
    return np.array([np.sqrt(3 / 8) * minus**2, np.sqrt(3 / 2) * z * minus,
                     (3 * z**2 - 1) / 2 + 0j,
                     -np.sqrt(3 / 2) * z * plus, np.sqrt(3 / 8) * plus**2])


def sigma_field(directions, e_sigma):
    h = np.zeros((5, 5), complex)
    for n in directions:
        a = d_amplitudes(*n)
        h += e_sigma * np.outer(a.conj(), a)
    return h


def centred(h):
    return h - np.eye(5) * np.trace(h) / 5


def tetrahedron(theta):
    s, c = np.sin(theta), np.cos(theta)
    return [(s, 0, c), (-s, 0, c), (0, s, -c), (0, -s, -c)]


theta_regular = np.arccos(1 / np.sqrt(3))
octahedron = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
tetra = tetrahedron(theta_regular)
ring = [(np.cos(a), np.sin(a), 0) for a in 2 * np.pi * np.arange(3) / 3]


def site(directions, splitting=Do, ratio=1.0):
    """Centred field; ratio = bond length over octahedral bond length."""
    return centred(sigma_field(directions, splitting / 3 * ratio**-5))


def levels(h5, n=3, spin=None, with_so=False, repel=1.0):
    h10 = np.kron(np.eye(2), h5)
    if with_so:
        h10 = h10 + spin_orbit
    ham = repel * coulomb[n] + one_body(h10, n)
    if spin is not None:                     # push other spins far up
        off = spin_squared - spin * (spin + 1) * np.eye(len(ham))
        ham = ham + 100 * off @ off
    return np.linalg.eigvalsh(ham)


# ---------- test: free-ion quartets are 4F (28 states) and 4P (12 states), 15B apart
free = levels(np.zeros((5, 5)), spin=1.5)
E_F = free[0]
assert np.ptp(free[:28]) < 1e-9 and np.ptp(free[28:40]) < 1e-9
assert abs(free[28] - E_F - 15 * B) < 1e-9 and free[40] > 100


# ---------- test: splittings from the full point-charge potential on a shell
def shell_splittings(directions, r, R):
    u, w = np.polynomial.legendre.leggauss(48)
    phi = 2 * np.pi * np.arange(96) / 96
    z, p = np.meshgrid(u, phi, indexing="ij")
    x, y = np.sqrt(1 - z**2) * np.cos(p), np.sqrt(1 - z**2) * np.sin(p)
    weight = w[:, None] * np.ones(96) * 2 * np.pi / 96 * 5 / (4 * np.pi)
    pot = sum(1 / np.sqrt((r * x - R * n[0])**2 + (r * y - R * n[1])**2
                          + (r * z - R * n[2])**2) for n in directions)
    a = d_amplitudes(x, y, z)
    return np.linalg.eigvalsh(np.einsum("iab,ab,jab->ij", a.conj(), weight * pot, a))


r_shell, R_pc = 1.2, 4.0                     # bohr, unit ligand charge
pc_o = shell_splittings(octahedron, r_shell, R_pc)
pc_t = shell_splittings(tetra, r_shell, R_pc)
pc_s = shell_splittings(tetra, r_shell, 0.94 * R_pc)
gap_o, gap_t, gap_s = pc_o[3] - pc_o[2], pc_t[2] - pc_t[1], pc_s[2] - pc_s[1]
assert np.ptp(pc_o[:3]) < 1e-10 and np.ptp(pc_o[3:]) < 1e-10
assert np.ptp(pc_t[:2]) < 1e-10 and np.ptp(pc_t[2:]) < 1e-10
assert abs(gap_o / (5 / 3 * r_shell**4 / R_pc**5) - 1) < 1e-8
assert abs(gap_t / gap_o - 4 / 9) < 1e-8
assert abs(gap_s / gap_t - 0.94**-5) < 1e-8

# ---------- test: sigma-model orbital energies
e_o = np.linalg.eigvalsh(sigma_field(octahedron, 1.0))
e_t = np.linalg.eigvalsh(sigma_field(tetra, 1.0))
e_r = np.linalg.eigvalsh(sigma_field(ring, 1.0))
assert np.allclose(e_o, [0, 0, 0, 3, 3], atol=1e-12)
assert np.allclose(e_t, [0, 0, 4 / 3, 4 / 3, 4 / 3], atol=1e-12)
assert np.allclose(e_r, [0, 0, 3 / 4, 9 / 8, 9 / 8], atol=1e-12)


# ---------- test: many-electron energies against the closed formulas
def tet_formula(Dt):
    return 0.5 * (15 * B - 0.6 * Dt - np.sqrt((15 * B + 0.6 * Dt)**2 + 0.64 * Dt**2))


E_oct = levels(site(octahedron), spin=1.5)[0] - E_F
assert abs(E_oct + 1.2 * Do) < 1e-9
ratios = {"equal bonds": 1.0, "shorter bonds": R_tet_short / R_oct,
          "rigid frame": np.sqrt(3) / 2}
# bond ratio of the rigid frame, from coordinates of a shared oxygen triangle
tri = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1]], float)
apex = np.array([1, 1, 1], float)
centre = (tri.sum(axis=0) + apex) / 4
distances = np.linalg.norm(np.vstack([tri, apex]) - centre, axis=1)
assert np.allclose(distances, ratios["rigid frame"])
ring_ratio = np.linalg.norm(tri[0] - tri.mean(axis=0))

results = {}
for name, ratio in ratios.items():
    h = site(tetra, ratio=ratio)
    quartet = levels(h, spin=1.5)[0] - E_F
    doublet = levels(h, spin=0.5)[0] - E_F
    Dt = 4 / 9 * Do * ratio**-5
    assert abs(quartet - tet_formula(Dt)) < 1e-9
    ground = levels(h)[0] - E_F
    assert abs(ground - min(quartet, doublet)) < 1e-9
    results[name] = (ratio, Dt, quartet, doublet - quartet, ground - E_oct)
assert results["equal bonds"][3] > 0 and results["shorter bonds"][3] > 0
assert all(row[4] > 0 for row in results.values())
oct_gap = levels(site(octahedron), spin=0.5)[0] - E_F - E_oct
assert oct_gap > 0

# ---------- test: limits without repulsion and with a weak field
no_rep = (levels(site(tetra), spin=1.5, repel=0.0)[0]
          - levels(site(octahedron), spin=1.5, repel=0.0)[0]) / Do
weak = 1e-3
weak_field = (levels(site(tetra, weak), spin=1.5)[0]
              - levels(site(octahedron, weak), spin=1.5)[0]) / weak
assert abs(no_rep - 38 / 45) < 1e-9
assert abs(weak_field - 14 / 15) < 1e-4      # remainder is of order weak/(15B)
L = results["equal bonds"][4]
assert 38 / 45 < L / Do < 14 / 15

# ---------- test: a d5 ion with half-filled shell loses nothing
loss_d5 = levels(site(tetra, Do_d5), n=5)[0] - levels(site(octahedron, Do_d5), n=5)[0]
assert abs(loss_d5) < 1e-9

# ---------- triangular window: strong dependence on opening of the oxygen ring
window_open = levels(site(ring), spin=1.5)[0] - E_F - E_oct
window_rigid = levels(site(ring, ratio=ring_ratio), spin=1.5)[0] - E_F - E_oct
assert window_open - window_rigid > 0.5

# ---------- size of neglected effects, equal bonds
L_so = (levels(site(tetra), with_so=True)[0]
        - levels(site(octahedron), with_so=True)[0])
bend = np.radians(5.0)
E_reg = levels(site(tetra))[0]
bent = [levels(site(tetrahedron(theta_regular + d)))[0] for d in (-bend, bend)]
jt_gain = E_reg - min(bent)
assert jt_gain > 0


def partition(h5):
    e = levels(h5)
    return np.exp(-(e - e[0]) / kT).sum()


Z_oct, Z_tet = partition(site(octahedron)), partition(site(tetra))
entropy_gain = kT * np.log(Z_tet / Z_oct)

# ---------- report
print(f"Input octahedral splitting Do: {Do:.2f} eV")
print(f"Input Racah B, C: {B:.3f}, {C:.3f} eV")
print(f"Input spin-orbit constant: {zeta:.3f} eV")
print(f"Input octahedral bond: {R_oct:.2f} angstrom")
print(f"Temperature: {T:.0f} K, kT = {kT:.4f} eV")
print(f"Free ion 4P above 4F: {free[28] - E_F:.3f} eV")
print(f"Point-charge ratio Dt/Do, equal bonds: {gap_t / gap_o:.5f}")
print(f"Octahedral energy E_oct: {E_oct:.3f} eV")
print(f"Octahedral doublet above quartet: {oct_gap:.3f} eV")
print(f"Loss/Do without repulsion: {no_rep:.4f}")
print(f"Loss/Do in weak field: {weak_field:.4f}")
print(f"Loss by orbital counting: {no_rep * Do:.3f} eV")
for name, (ratio, Dt, quartet, gap, loss) in results.items():
    print(f"[{name}] tetrahedral bond: {ratio * R_oct:.3f} angstrom")
    print(f"[{name}] Dt: {Dt:.3f} eV")
    print(f"[{name}] quartet energy: {quartet:.3f} eV")
    print(f"[{name}] doublet minus quartet: {gap:.3f} eV")
    print(f"[{name}] loss L, lowest state: {loss:.3f} eV")
    print(f"[{name}] rate-bound factor exp(-L/kT): {np.exp(-loss / kT):.2e}")
print(f"Loss/Do, equal bonds: {L / Do:.4f}")
print(f"Loss, equal bonds: {L * const.e * const.N_A / 1000:.0f} kJ/mol")
print(f"d5 comparison ion, Do: {Do_d5:.2f} eV")
print(f"d5 comparison ion, size of loss: {abs(loss_d5):.3f} eV")
print(f"Window bond, rigid ring: {ring_ratio * R_oct:.3f} angstrom")
print(f"Window loss in sigma-only field, ring opened to {R_oct:.2f} angstrom: {window_open:.3f} eV")
print(f"Window loss in sigma-only field, rigid ring (quartet): {window_rigid:.3f} eV")
print(f"Spin-orbit change of L: {L_so - L:.4f} eV")
print(f"Jahn-Teller electronic gain in sigma-only field, 5 degree bend: {jt_gain:.3f} eV")
print(f"Electronic partition sums oct, tet: {Z_oct:.2f}, {Z_tet:.2f}")
print(f"Electronic entropy term kT ln(Zt/Zo): {entropy_gain:.3f} eV")
print("checks complete")
```

Printed output:

```
Input octahedral splitting Do: 2.20 eV
Input Racah B, C: 0.080, 0.360 eV
Input spin-orbit constant: 0.030 eV
Input octahedral bond: 2.00 angstrom
Temperature: 1073 K, kT = 0.0925 eV
Free ion 4P above 4F: 1.200 eV
Point-charge ratio Dt/Do, equal bonds: 0.44444
Octahedral energy E_oct: -2.640 eV
Octahedral doublet above quartet: 1.676 eV
Loss/Do without repulsion: 0.8444
Loss/Do in weak field: 0.9333
Loss by orbital counting: 1.858 eV
[equal bonds] tetrahedral bond: 2.000 angstrom
[equal bonds] Dt: 0.978 eV
[equal bonds] quartet energy: -0.669 eV
[equal bonds] doublet minus quartet: 0.700 eV
[equal bonds] loss L, lowest state: 1.971 eV
[equal bonds] rate-bound factor exp(-L/kT): 5.50e-10
[shorter bonds] tetrahedral bond: 1.880 angstrom
[shorter bonds] Dt: 1.332 eV
[shorter bonds] quartet energy: -0.933 eV
[shorter bonds] doublet minus quartet: 0.356 eV
[shorter bonds] loss L, lowest state: 1.707 eV
[shorter bonds] rate-bound factor exp(-L/kT): 9.56e-09
[rigid frame] tetrahedral bond: 1.732 angstrom
[rigid frame] Dt: 2.007 eV
[rigid frame] quartet energy: -1.448 eV
[rigid frame] doublet minus quartet: -0.305 eV
[rigid frame] loss L, lowest state: 0.887 eV
[rigid frame] rate-bound factor exp(-L/kT): 6.81e-05
Loss/Do, equal bonds: 0.8961
Loss, equal bonds: 190 kJ/mol
d5 comparison ion, Do: 1.70 eV
d5 comparison ion, size of loss: 0.000 eV
Window bond, rigid ring: 1.633 angstrom
Window loss in sigma-only field, ring opened to 2.00 angstrom: 2.145 eV
Window loss in sigma-only field, rigid ring (quartet): 1.276 eV
Spin-orbit change of L: -0.0237 eV
Jahn-Teller electronic gain in sigma-only field, 5 degree bend: 0.162 eV
Electronic partition sums oct, tet: 4.00, 12.00
Electronic entropy term kT ln(Zt/Zo): 0.102 eV
checks complete
```
